# Quantum-well density-of-states staircase compared with bulk times well width

## Question

I am working through an exercise on quantum wells. For an infinitely deep well of width \(L\), I am asked to show that the density-of-states staircase touches the bulk density of states multiplied by \(L\) at each subband edge, and that it lies half a step below that curve "when averaged over wavevector".

I can get the staircase and I know that the bulk curve goes as \(\sqrt E\), but I am stuck on three points.

1. At an edge the staircase jumps. Which value is supposed to touch the bulk curve?
2. I averaged the difference over energy between the first and second edges and got 5/9 of a step, not 1/2. Which wavevector should I average over, and why does it matter?
3. If the well is made of the same material as the bulk, where have the missing states gone?

I would also like to know whether any of this survives in a real well, say GaAs about 12 nm wide.

## Answer

The wavevector meant is the total one, \(k=\sqrt{2mE}/\hbar\), fixed by the energy \(E\) above the band bottom. It is neither the in-plane wavevector nor the quantized one. Once both densities of states are written in terms of \(k\), the first two points become short calculations.

I assume an isotropic parabolic band of effective mass \(m\), two spin states, hard walls at \(z=0\) and \(z=L\), and free motion in the plane.

### The staircase

The wavefunction must vanish at both walls, so its \(z\) part is \(\sin(k_n z)\) with

\[
k_n=\frac{n\pi}{L},\qquad E_n=\frac{\hbar^2k_n^2}{2m},\qquad n=1,2,3,\dots
\]

The value \(n=0\) is excluded because \(\sin 0\) vanishes everywhere.

At total energy \(E\), the in-plane wavevectors of subband \(n\) with energy below \(E\) fill a disc of squared radius \(k^2-k_n^2\). In a large periodic area \(A\), each in-plane wavevector occupies \((2\pi)^2/A\). With two spins, the number of states per area is

\[
N_n=2\,\frac{\pi(k^2-k_n^2)}{(2\pi)^2}=\frac{k^2-k_n^2}{2\pi}
=\frac{m(E-E_n)}{\pi\hbar^2}.
\]

Its energy derivative is a constant, the step height

\[
s=\frac{m}{\pi\hbar^2}.
\]

Every subband with \(k_n\le k\) contributes \(s\). The condition \(n\pi/L\le k\) means \(n\le kL/\pi\), so with

\[
x=\frac{kL}{\pi}
\]

the number of open subbands is \(\lfloor x\rfloor\), the largest integer not above \(x\). The well's density of states per area is therefore

\[
g_{\rm well}=s\lfloor x\rfloor .
\]

### The bulk curve in the same variable

In bulk, the states below \(E\) fill a sphere of radius \(k\). Per volume there are

\[
N_{\rm bulk}=2\,\frac{4\pi k^3/3}{(2\pi)^3}=\frac{k^3}{3\pi^2}.
\]

From \(E=\hbar^2k^2/2m\) we have \(dk/dE=m/(\hbar^2k)\), so

\[
g_{\rm bulk}=\frac{k^2}{\pi^2}\frac{dk}{dE}=\frac{mk}{\pi^2\hbar^2}.
\]

Multiplying by \(L\) gives a density per area, which can be compared with the well:

\[
L\,g_{\rm bulk}=\frac{m}{\pi\hbar^2}\,\frac{kL}{\pi}=s\,x .
\]

Plotted against \(k\), the bulk curve is a straight line through the origin.

### Touching at the edges

The difference between the two curves is

\[
L\,g_{\rm bulk}-g_{\rm well}=s\,(x-\lfloor x\rfloor).
\]

The bracket lies between 0 and 1 and vanishes when \(x\) is an integer, that is, when \(E=E_n\). This settles your first point: the value that touches is the one just after the jump, \(ns\). Just before the jump the staircase is at \((n-1)s\), a full step below the bulk curve. The upper corner of each stair sits on the curve, and the rest of the tread lies below it.

### The average over wavevector

Between edges \(n\) and \(n+1\), write \(x=n+u\) with \(0\le u<1\). The gap is \(su\). Since \(x\) is proportional to \(k\), a uniform average over \(k\) is a uniform average over \(u\):

\[
\langle\text{gap}\rangle_k=s\int_0^1u\,du=\frac{s}{2}.
\]

The gap is periodic in \(k\) with period \(\pi/L\). Any window of that width gives the same mean, wherever it starts.

A window that is not a whole number of periods generally gives a different answer. Average from \(x=0\) to \(X=N+f\), with \(N\) an integer and \(0\le f<1\). Each full period contributes \(1/2\) to the integral and the remainder contributes \(f^2/2\), so

\[
\frac{\langle\text{gap}\rangle}{s}=\frac{N+f^2}{2X}
=\frac{X-f+f^2}{2X}=\frac12-\frac{f(1-f)}{2X}.
\]

For \(X=3.4\) this is \(0.5-0.24/6.8=0.465\). The correction dies away as \(1/X\).

### Why your energy average gave 5/9

Energy is proportional to \(x^2\), so \(dE\propto 2x\,dx\). A uniform average over energy gives more weight to the upper part of each interval, where the gap is larger. The normalization is \((n+1)^2-n^2=2n+1\), and

\[
\frac{\langle\text{gap}\rangle_E}{s}
=\frac{1}{2n+1}\int_0^1u\,2(n+u)\,du
=\frac{n+\tfrac23}{2n+1}
=\frac12+\frac{1}{6(2n+1)} .
\]

For \(n=1\) this is \(1/2+1/18=5/9\), as you found. Below the first edge (\(n=0\)) it is \(2/3\). It approaches \(1/2\) for high subbands, but the half-step statement as posed needs the average over \(k\).

### Where the missing states went

One way to see it is to change the boundary conditions while keeping \(L\) fixed.

- **Ring of length \(L\).** The allowed values are \(k_z=2\pi j/L\), with \(j\) any integer. The number of open subbands is \(1+2\lfloor x/2\rfloor\): one for \(j=0\) and a pair for each \(|j|\ge1\). Over the period \(0<x<2\), the mean of \(x\) is 1 and the count is 1, so the mean gap is zero.
- **Walls of zero slope.** The functions are \(\cos(n\pi z/L)\), and \(n=0\) is now allowed. The count is \(1+\lfloor x\rfloor\), the gap is \(s(u-1)\), and its mean is \(-s/2\): the staircase is half a step *above* bulk.
- **Hard walls.** The \(n=0\) subband is absent, and the mean gap is \(+s/2\).

The half step is thus a boundary effect, and one can locate it in space. Consider a single hard wall at \(z=0\). A bulk wave travelling at angle \(\theta\) to the normal becomes a standing wave with \(k_z=k\mu\), where \(\mu=\cos\theta\). Relative to its mean far from the wall, its density is

\[
2\sin^2(k\mu z)=1-\cos(2k\mu z).
\]

States at fixed energy are spread evenly over directions, which means evenly over \(\mu\) from 0 to 1. The local density of states is therefore the bulk value times

\[
1-\int_0^1\cos(2k\mu z)\,d\mu=1-\frac{\sin(2kz)}{2kz}.
\]

It vanishes at the wall and recovers over a distance of order \(1/k\). The total loss per wall area is

\[
g_{\rm bulk}\int_0^\infty\frac{\sin(2kz)}{2kz}\,dz
=\frac{mk}{\pi^2\hbar^2}\,\frac{1}{2k}\,\frac{\pi}{2}
=\frac{m}{4\pi\hbar^2}=\frac{s}{4},
\]

where \(\int_0^\infty(\sin t/t)\,dt=\pi/2\) was used with \(t=2kz\). Two walls remove \(s/2\). This argument treats the walls independently, so it gives the smooth part of the deficit and not the sawtooth. It also shows why the deficit does not grow with \(L\): it belongs to the surfaces. Relative to the bulk term \(sx\), it is \(1/(2x)\), which vanishes for a wide well at fixed energy.

### Numbers for a 12 nm well

Take \(L=12\) nm and \(m=0.067\) electron masses, for which \(\hbar^2/2m=0.5687\) eV nm². Then \(\pi/L=0.2618\) nm⁻¹ and

\[
E_1=0.5687\times(0.2618)^2=0.0390\ \text{eV}.
\]

The next edges are at \(4E_1=0.156\) eV and \(9E_1=0.351\) eV. The step height is

\[
s=\frac{1}{2\pi(\hbar^2/2m)}=2.80\times10^{13}\ \text{eV}^{-1}\text{cm}^{-2}.
\]

At the first edge the bulk density of states is \(2.332\times10^{19}\) eV⁻¹cm⁻³. Multiplied by \(L=1.2\times10^{-6}\) cm, it gives \(2.80\times10^{13}\) eV⁻¹cm⁻², one step, as it should.

At \(E=0.10\) eV, \(x=\sqrt{0.10/0.0390}=1.60\). One subband is open while the bulk curve stands at 1.60 steps, so the gap is 0.60 of a step there. The half step is a mean, not the gap at a given energy.

### What it does to an electron density

Suppose the Fermi level \(E_F\) is held 0.10 eV above the band bottom. Integrating the staircase with the Fermi function gives

\[
n_{\rm well}=s\,k_BT\sum_{n\ge1}\ln\!\left(1+e^{(E_F-E_n)/k_BT}\right).
\]

Replacing the staircase by "bulk times \(L\), less half a step" gives

\[
n_{\rm est}=L\,n_{\rm bulk}-\frac{s}{2}\,k_BT\ln\!\left(1+e^{E_F/k_BT}\right),
\]

where \(n_{\rm bulk}\) is the bulk electron density at the same \(E_F\) and \(T\). In units of \(10^{12}\) cm⁻²:

| \(T\) | staircase | bulk × \(L\) | less half a step |
|---|---|---|---|
| 300 K | 1.852 | 3.252 | 1.845 |
| 10 K | 1.708 | 2.989 | 1.590 |

Bulk times \(L\) overestimates the staircase density by about 75 % at both temperatures. Subtracting the half step leaves an error of −0.4 % at 300 K and −7 % at 10 K, relative to the staircase.

At 10 K the occupation is cut off sharply at \(x=1.60\), so the error depends on where the cutoff falls on the sawtooth. Stopping exactly at an edge would not remove it, because the density is an integral over energy, and the mean gap over energy exceeds half a step. At 300 K the cutoff is spread over several \(k_BT\), with \(k_BT=25.9\) meV, which smooths out much of this dependence.

The limit of low density, with \(E_F\) many \(k_BT\) below the band bottom, shows when smearing suffices. There \(\ln(1+y)\approx y\), and with \(a=E_1/k_BT\) the staircase density is proportional to \(\sum_{n\ge1}e^{-an^2}\). Poisson summation gives

\[
\sum_{n\ge1}e^{-an^2}
=\underbrace{\frac12\sqrt{\frac{\pi}{a}}}_{\text{bulk}\times L}
-\underbrace{\frac12}_{\text{half step}}
+\sqrt{\frac{\pi}{a}}\;e^{-\pi^2/a}+\dots
\]

For this well at 300 K, \(a=0.0390/0.02585=1.51\). The first two terms give 0.22 and the third 0.002, so in this limit the half-step rule is about 1 % low. For \(a>\pi\), that is \(E_1>\pi k_BT\), the first two terms add up to a negative number and the rule is useless at such low densities, although at the higher density in the 10 K row of the table it was only 7 % off. The rule is reliable when \(k_BT\) is at least about \(E_1\), or when many subbands are filled. In a cold well with only one or two filled subbands, its error depends strongly on where \(E_F\) lies, and just above the first edge it can exceed the density itself.

### How much survives in a real GaAs well

The width and mass above are in the usual range for GaAs wells. For the levels of a well with a flat bottom, the assumption that fails most seriously is the infinite barrier. Take rough values for AlGaAs barriers: height 0.23 eV and mass \(m_b=0.092\) electron masses. Match \(\psi\) and \(\psi'/m\) at the interfaces, with \(\kappa\) the decay constant in the barrier. An even state, \(\cos kz\) about the centre, requires \((k/m)\tan(kL/2)=\kappa/m_b\). An odd state has \(-\cot\) in place of \(\tan\). Both conditions can be written as

\[
kL=n\pi-2\arctan\!\left(\frac{k\,m_b}{\kappa\,m}\right).
\]

The arctangent is positive, so each edge has \(x<n\). The staircase reaches \(n\) steps before the bulk curve does, and **its corners rise above the curve instead of touching it**. The three bound levels show the size of the effect:

| level | energy (eV) | bulk × \(L\) (steps) | probability in barrier |
|---|---|---|---|
| 1 | 0.023 | 0.76 | 2 % |
| 2 | 0.090 | 1.52 | 10 % |
| 3 | 0.193 | 2.23 | 31 % |

The first edge is about 42 % below its hard-wall value. The third hard-wall edge, at 0.351 eV, would lie above the barrier altogether. With \(E_F\) still at 0.10 eV, the second subband is now occupied. At 10 K the density is close to \(s[(0.100-0.023)+(0.100-0.090)]\approx2.4\times10^{12}\) cm⁻², against \(1.7\times10^{12}\) cm⁻² for hard walls. This estimate assumes a parabolic band, the well mass for in-plane motion and a flat well bottom. The nonparabolicity considered below would raise it to about \(2.7\times10^{12}\) cm⁻². The flat bottom is also doubtful: if donors in the barriers on both sides supply the electrons equally, a sheet density of this size bends the well bottom by about 50 meV (for a relative permittivity of 12.9), more than twice the first level of the finite well. Donors on one side only bend it more. A realistic density at a given Fermi level therefore requires solving the Schrödinger and Poisson equations together.

Isotropic nonparabolicity is different: it changes the numbers but not the touching. For any isotropic band in which \(E\) rises with \(k\), and hard walls that still impose \(k_n=n\pi/L\), differentiating the same state counts gives

\[
g_{\rm well}=\frac{k}{\pi}\frac{dk}{dE}\,\lfloor x\rfloor,\qquad
L\,g_{\rm bulk}=\frac{k}{\pi}\frac{dk}{dE}\,x .
\]

The common factor replaces \(s\), so the curves still meet at integer \(x\). The gap is half of this *local* step when measured in units of it and averaged over \(k\). For \(E(1+\alpha E)=\hbar^2k^2/2m\), differentiation gives \(k\,dk/dE=(m/\hbar^2)(1+2\alpha E)\), so the step grows by the fraction \(2\alpha E\). With a rough \(\alpha=0.6\) eV⁻¹, the first hard-wall edge moves from 0.0390 to 0.0381 eV and the step there is 5 % higher. At the second edge the step is 17 % higher. These figures belong to the isotropic model. The conduction band of GaAs also has an anisotropic term of order \(k^4\), which makes the step depend on the subband and spoils the exact touching. For \(E=\hbar^2k^2/2m+\alpha_0k^4+\beta_0(k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2)\) with rough values \(\alpha_0\approx-0.21\) and \(\beta_0\approx-0.23\) eV nm⁴ and growth along a cube axis, the step at the first edge is about 8 % higher, and the hard-wall corners lie about 1.5 % (first edge) and 3 % (second edge) above the bulk curve.

So for a real well of this kind, the touching and the half-step deficit are properties of the hard-wall model. They are a useful check on a calculation, but not a substitute for finding the levels of the finite well. The numerical output below lists most of the values used here.

## Table of computed values

```
Well width: 12.0 nm; mass: 0.067 m_e
hbar^2/(2m): 0.5687 eV nm^2
Step height s: 2.7988e+13 1/(eV cm^2)
Wavevector spacing pi/L: 0.2618 1/nm
Edge 1: E = 0.0390 eV, bulk DOS = 2.3323e+19 1/(eV cm^3), times L = 2.7988e+13 1/(eV cm^2)
Edge 2: E = 0.1559 eV, bulk DOS = 4.6647e+19 1/(eV cm^3), times L = 5.5976e+13 1/(eV cm^2)
Edge 3: E = 0.3508 eV, bulk DOS = 6.9970e+19 1/(eV cm^3), times L = 8.3964e+13 1/(eV cm^2)
At E = 0.10 eV: x = 1.6018, open subbands = 1
  staircase 2.7988e+13, bulk times L 4.4831e+13 1/(eV cm^2)
Mean gap, x from 0 to 1: over k 0.5000, over energy 0.6667 steps
Mean gap, x from 1 to 2: over k 0.5000, over energy 0.5556 steps
Mean gap, x from 2 to 3: over k 0.5000, over energy 0.5333 steps
Mean gap, x from 3 to 4: over k 0.5000, over energy 0.5238 steps
Mean gap over k, x from 2.37 to 3.37: 0.5000 steps
Mean gap over k, x from 0 to 3.4: 0.4647 steps
Half a step: 1.3994e+13 1/(eV cm^2)
Mean gap over k, ring: -0.000 steps
Mean gap over k, zero-slope walls: -0.500 steps
Loss at one hard wall: 0.2500 steps
Sheet density at 300 K, Fermi level 0.10 eV (cm^-2):
  staircase 1.8521e+12, bulk times L 3.2515e+12, less half step 1.8446e+12
  error: bulk times L 75.6 %, less half step -0.40 %
Sheet density at 10 K, Fermi level 0.10 eV (cm^-2):
  staircase 1.7080e+12, bulk times L 2.9890e+12, less half step 1.5896e+12
  error: bulk times L 75.0 %, less half step -6.93 %
kT at 300 K: 25.85 meV; spacing E2-E1: 116.9 meV
Finite barrier: 0.23 eV, barrier mass 0.092 m_e, bound levels: 3
  level 1: 0.0228 eV, bulk times L 0.764 steps, in barrier 2.4 %
  level 2: 0.0900 eV, bulk times L 1.520 steps, in barrier 10.0 %
  level 3: 0.1933 eV, bulk times L 2.227 steps, in barrier 31.0 %
Nonparabolicity: 0.60 1/eV
  hard-wall edge 1: 0.0381 eV, step height there +4.6 %
  hard-wall edge 2: 0.1435 eV, step height there +17.2 %
  hard-wall edge 3: 0.2976 eV, step height there +35.7 %
```
